Image energy at a metal–semiconductor contact from quantized interface plasmons

Take one oscillator of mass M and frequency ω, pulled by a constant force f. Its potential energy is

½Mω²ξ² − fξ = ½Mω²(ξ − f/Mω²)² − f²/(2Mω²).

The minimum is lowered by f²/(2Mω²). At the displaced position the coupling energy −fξ is −f²/(Mω²), twice the lowering, and the stretched spring returns half of it. In quantum mechanics, with ħ = 1 and ξ = (2Mω)^(−1/2)(b + b†), the force term becomes −g(b + b†) with g = f(2Mω)^(−1/2). It connects the ground state to the state with one quantum, at energy ω. Second-order perturbation theory gives

−g²/ω = −f²/(2Mω²),

the classical lowering.

A charge at rest near a metal is such a constant force. The oscillators are the waves of charge on the metal surface, one for each wavevector q in the plane, and for a bare metal in vacuum the image energy is the sum of their lowerings. To find it one needs the mass, the frequency and the force for each wave.

Let the metal fill z < 0 and a semiconductor fill z > 0, with a sharp plane between them. The metal has the permittivity

ε_m(ω) = ε_b − Ω²/ω²,  Ω² = 4πn/m,

where n and m are the density and mass of its mobile electrons and ε_b describes the fast polarization of its bound electrons. The semiconductor has a constant permittivity ε_s. A charge Q is held fixed at in-plane position ρ and height z > 0. Formulas are in Gaussian atomic units, where the electron has charge −1; the response is local and retardation is left out. Write S = ε_b + ε_s. The case ε_b = ε_s = 1 is a bare metal in vacuum.

In a surface wave the interior of the metal stays neutral, so the electron displacement u has no divergence. It is driven by an electrostatic field, so it is also a gradient. A gradient without divergence that varies as e^{iq·ρ} along the surface and dies out inside the metal must vary as e^{qz}:

u_z = ξ_q e^{qz} e^{iq·ρ},  u_∥ = i(q/|q|) ξ_q e^{qz} e^{iq·ρ}.

Here ξ_q is the amplitude of the surface displacement, with ξ_{−q} = ξ_q* so that the total displacement is real. Both components have the same magnitude. For an interface of area A the kinetic energy is therefore

T = ½nmA Σ_q |dξ_q/dt|² ∫_{−∞}^0 2e^{2qz} dz = ½ Σ_q M_q |dξ_q/dt|²,  M_q = nmA/q.

Long waves are heavy because the motion reaches a depth of order 1/q.

Electrons that move outward by ξ_q leave a surface charge σ_q = −nξ_q. Its potential is continuous and falls off as e^{−q|z|} on both sides. The jump in the normal displacement field at the surface is 4πσ_q, which gives

(ε_s + ε_b) q φ_q(0) = 4πσ_q,  φ_q(z) = −(4πn/qS) ξ_q e^{−q|z|}.

The electrostatic energy is half of charge times potential:

U = ½A Σ_q σ_q* φ_q(0) = ½ Σ_q (4πn²A/qS) |ξ_q|².

The squared frequency is the spring constant divided by the mass,

ω_i² = (4πn²A/qS)(q/nmA) = 4πn/(mS) = Ω²/S.

The wavevector has cancelled, so all the waves share one frequency. It is also the root of ε_m(ω) + ε_s = 0, the condition for a surface field without an external charge. In vacuum S = 2 and ω_i = Ω/√2.

Quantization follows the single oscillator, except that q and −q are tied together by the reality condition:

ξ_q = (2M_qω_i)^(−1/2) (b_q + b†_{−q}).

The energy of the charge in the potential of the waves is

H_int = Q Σ_q φ_q(z) e^{iq·ρ} = −Σ_q g_q e^{−qz} e^{iq·ρ} (b_q + b†_{−q}),

g_q = (4πnQ/qS)(2M_qω_i)^(−1/2).

Squaring g_q and inserting M_q gives

g_q² = (16π²n²Q²/q²S²) · q/(2nmAω_i) = 8π²nQ²/(mAqS²ω_i).

Since 4πn/m = Sω_i², this becomes

g_q² = 2πQ²ω_i/(AqS).

In the term with b†_{−q} the label q may be replaced by −q. The amplitude for creating one plasmon q from the vacuum is then

λ_q = −g_q e^{−qz} e^{−iq·ρ}.

The first-order energy vanishes, because H_int changes the number of plasmons by one. In second order every intermediate state has one plasmon and costs ω_i, so

E_pl = −Σ_q |λ_q|²/ω_i = −Σ_q (2πQ²/AqS) e^{−2qz}.

For a large interface the sum over q becomes A/(2π)² times an integral over the plane, with area element 2πq dq:

E_pl = −(A/2π) ∫₀^∞ q dq (2πQ²/AqS) e^{−2qz} = −(Q²/S) ∫₀^∞ e^{−2qz} dq = −Q²/(2Sz).

The factor q from the area element has cancelled the 1/q of the squared coupling. What remains is an exponential with the single length 2z, the distance from the charge to its image. The frequency has cancelled as well: at fixed S the squared coupling and the energy denominator are both proportional to ω_i. For a bare metal in vacuum, S = 2 and

E_pl = −Q²/(4z),

the classical image energy. At 1 nm from such a metal an elementary charge has an image energy of −0.36 eV.

The integral up to a wavevector q₀ contributes the fraction 1 − e^{−2q₀z}, so half the energy comes from q < ln2/(2z). The passage from sum to integral can be tested on a finite square interface. With side 400z, the sum without its q = 0 term is 0.981 of the formula. The deficit has a simple origin. The omitted point stands for a cell of area (2π/400z)² in the plane of q, and a disc of that area has radius 2√π/(400z). The disc holds a fraction of about 4√π/400, or 1.8 %, of the integral, close to the missing 1.9 %. This error falls as one over the side, and removing it by means of the sums for sides 200z and 400z gives 0.9997 of the formula.

For a fixed charge, second order is the complete answer. The Hamiltonian of one mode is

ω_i b†b + λb† + λ*b = ω_i (b† + λ*/ω_i)(b + λ/ω_i) − |λ|²/ω_i,

as multiplying out the brackets shows. The shifted operator B = b + λ/ω_i obeys the same commutation rule as b, so B†B has the eigenvalues 0, 1, 2 and so on. Every level is lowered by the same amount |λ|²/ω_i. The thermal population of the plasmons then has no effect on the energy shift, whatever the temperature, as long as Ω and the permittivities are held fixed.

In the new ground state the mean of b is −λ/ω_i. The coupling energy of the mode is then −2|λ|²/ω_i and the energy stored in the plasmon is +|λ|²/ω_i. Summed over all modes, these are 2E_pl and −E_pl. This is the factor one half of the classical image energy: the charge sits in the full potential of its image, but half of that energy was spent in polarizing the metal. The mean number of virtual plasmons is

Σ_q |λ_q|²/ω_i² = |E_pl|/ω_i.

Diagonalizing the Hamiltonian of a pair of modes q and −q shows the same at strong coupling. With |λ| = 0.6ω_i for each mode, the expected lowering is 2 × 0.36 = 0.72 in units of ω_i. The numerical ground level is −0.72, the coupling energy −1.44 and the plasmon energy +0.72.

At a semiconductor contact −Q²/(2Sz) is not the whole image energy, because the bound electrons on the two sides also respond. In this model they follow the charge at once, even at frequencies where the mobile electrons stand still. Their part is found by freezing the mobile electrons, so that the metal is a dielectric with permittivity ε_b. For one wavevector, let the potential of the charge near the interface be ae^{qz}. With the reflected part it is

a(e^{qz} + re^{−qz}) for z > 0,  a(1 + r)e^{qz} for z < 0.

This is continuous at z = 0. Continuity of the normal displacement field requires

ε_s(1 − r) = ε_b(1 + r),  so r = (ε_s − ε_b)/(ε_s + ε_b).

A point charge in the semiconductor has the components 2πQ/(ε_s q) times e^{−q·distance}. The wave travels the height z to the interface and back, and the energy is half the charge times the induced potential:

E_bg = ½Q ∫₀^∞ (q dq/2π) (2πQ/ε_s q) r e^{−2qz} = Q²(ε_s − ε_b)/(4ε_s S z).

Writing the plasmon part over the same denominator, −Q²/(2Sz) = −2ε_s Q²/(4ε_s S z), gives the sum

E = Q²(ε_s − ε_b − 2ε_s)/(4ε_s S z) = −Q²/(4ε_s z).

This is the image energy of a charge in a dielectric that faces a perfect conductor. The background permittivity of the metal has dropped out of the sum, though it is present in both parts. The plasmons supply the fraction 2ε_s/(ε_s + ε_b). If the two backgrounds are equal, they supply all of it. If ε_s is the larger, the background repels the charge and the plasmons must supply more than the total. If ε_b is the larger, the background attracts and they supply less.

Bulk plasmons are missing from the sum for a definite reason. In a bulk plasmon ε_m = 0, so the displacement field vanishes inside the metal, and its normal component must vanish just outside. The outside potential has the form ce^{−qz}, whose normal field at the surface is proportional to qc. Hence c = 0, and in a local metal the bulk plasmons do not reach the charge.

The same bookkeeping can be done with the response at a general frequency. Replacing ε_b by ε_m(ω) in the reflection turns the expression for E_bg into

(Q²/4ε_s z)(ε_s − ε_m)/(ε_s + ε_m) = (Q²/4z)[F(ω) − 1/ε_s],  F(ω) = 2/(ε_s + ε_m(ω)).

Far above ω_i, F = 2/S and the background part is recovered. At zero frequency ε_m tends to −∞, F vanishes, and the full image energy is recovered. The drop of F from 2/S to 0 is the plasmon part.

This view shows what damping does. With a damping rate γ, ω² in ε_m is replaced by ω(ω + iγ). The end values of F do not change. Because F is a causal response, they are linked by

F(0) − F(∞) = (2/π) ∫₀^∞ Im F(ω) dω/ω.

Damping therefore spreads the plasmon line over a range of frequencies but leaves this weighted area at −2/S. Numerical integration with γ = 0.1 eV, for the contact treated next, gives this value to better than one part in ten thousand.

Now take a contact in the regime of cobalt disilicide on n-type silicon, with the rough values Ω = 6 eV, ε_b = 10 and ε_s = 11.7, a field of 0.1 MV/cm at the interface, 5×10¹⁶ donors per cm³ and 300 K. In engineering units Q² becomes e²/(4πε₀) = 1.44 eV nm. The plasmon energy is

ħω_i = 6 eV/√21.7 = 1.29 eV.

An electron that leaves the metal gains energy from the field F₀ = 0.01 V/nm and is held back by its image. Its potential energy, measured from the barrier without the image, is

V(z) = −K/z − eF₀z,  K = 1.44/(4 × 11.7) = 0.0308 eV nm.

The derivative K/z² − eF₀ vanishes at x_m = √(K/eF₀), and the second derivative −2K/z³ is negative, so this is a maximum:

x_m = √(0.0308/0.01) = 1.75 nm.

Both terms of V equal −√(KeF₀) there, so the barrier is lowered by

2√(KeF₀) = 35.1 meV.

Half of this, 17.5 meV, is image energy. Its two parts at x_m are

E_pl = −1.44/(2 × 21.7 × 1.754) eV = −18.9 meV,

E_bg = 1.44 × 1.7/(4 × 11.7 × 21.7 × 1.754) eV = +1.4 meV.

The plasmons thus supply 1.08 times the total. The factor is close to one because the two backgrounds are nearly alike. With ε_b = 1 and ε_s unchanged it would be 1.84, and the lowering would still be 35.1 meV. The mean number of virtual plasmons is 18.9 meV/1.29 eV = 0.015, so the metal is nearly always found in its plasmon ground state. Half the plasmon energy comes from wavevectors below 0.20 nm⁻¹.

The largest correction to the image energy found here comes from the metal, which does not hold its screening charge in a sheet of zero thickness. In the Thomas–Fermi description a slow potential inside it obeys ∇²φ = φ/λ². For a free-electron gas the density changes with Fermi energy as 3n/(2E_F), so

1/λ² = (4πe²/ε_b)(3n/2E_F) = 6πne²/(ε_b E_F).

The chosen Ω corresponds, for the free-electron mass, to n = 2.6×10²² cm⁻³ and E_F = 3.2 eV, and hence λ = 0.21 nm. The potential now decays in the metal as e^{κz} with κ = √(q² + 1/λ²), and the matching at the interface gives

r = (ε_s q − ε_b κ)/(ε_s q + ε_b κ).

For qλ ≪ 1, κ ≈ 1/λ, and with d = ε_s λ/ε_b

r ≈ −(1 − qd)/(1 + qd) ≈ −e^{−2qd}.

The last step also needs qd ≪ 1. The exponent adds to −2qz, so z is replaced by z + d: the image plane lies d = 0.25 nm inside the metal. At a height of 1.75 nm the image energy becomes −0.0308/2.00 eV = −15.4 meV, 12 % weaker than before. In the barrier problem z + d takes the place of z in the image term. The maximum moves inward by d, to 1.51 nm. It lies 32.6 meV below the band edge that the interface would have without the image, which is eF₀d = 2.5 meV less than before. Integration with the full r gives the same rounded values.

The constant field enters the metal too. Continuity of the normal displacement field gives it the strength ε_sF₀/ε_b just inside, and it decays as e^{z/λ}. Between the deep metal and the interface the energy of an electron therefore falls by eε_sF₀λ/ε_b = eF₀d. Measured from the deep metal, the potential energy is −K/(z + d) − eF₀(z + d), and its maximum is again −2√(KeF₀) = −35.1 meV. In this approximation the penetration moves the barrier maximum but leaves its height above the Fermi level of the metal unchanged.

The electron is also not fixed. When it emits a virtual plasmon it recoils along the interface, and the energy denominator grows from ħω_i to ħω_i + ħ²q²/2m*. With the height held fixed and silicon's lightest mass, 0.19 electron masses, this removes 2.2 % of the plasmon part at x_m. A heavier mass removes less. At 300 K such an electron moves about 0.08 nm in the time 1/ω_i, a small part of x_m, so the plasmons keep up with it.

Two other simplifications change the description of the modes but not the static sum. Waves with q below about √ε_s ω_i/c are strongly mixed with light, and they carry 7.5 % of the integral at x_m. For a charge at rest the total is still fixed by electrostatics. Silicon's permittivity also varies with frequency. If its polarization is modelled by one oscillator at a rough 4.8 eV, there are two interface modes, at 1.27 and 6.9 eV. The lower one contributes 93 % of what the single mode contributed with constant ε_s. The image energy is still −Q²/(4ε_s z) with the static ε_s, because F(0) = 0 as before.

The junction itself is in the regime assumed. The depletion layer is 129 nm wide, so the field changes by 1.4 % between the interface and x_m. The band bending, 0.01 V/nm × 129 nm/2, is 0.65 eV. This is less than the gap of about 1.12 eV, so an electron crossing the layer does not gain enough from the field to create an electron–hole pair. The tunnelling energy E₀₀ = (ħe/2)√(N/m*ε₀ε_s), with N the donor density and m* the lightest mass, is 2.8 meV. It is well below the thermal energy of 25.9 meV, so electrons do not tunnel through the barrier far below its top, and most of the current flows over it. Just below the top the barrier is thin, however, and tunnelling there still carries a sizeable share of the current for the lightest mass. The donors number 0.2 % of the effective conduction-band states, and the electrons are not degenerate. The Fermi level deep in the silicon then lies 0.16 eV below the conduction band. Without an applied voltage, the assumed field therefore belongs to a barrier of about 0.81 eV, counted without the image energy. A contact with a lower barrier reaches this field only under reverse bias.

For a real silicide contact the inputs for the metal are uncertain. The plasma energy and background permittivity used here are rough, and cobalt disilicide is not a free-electron gas, so λ and d are estimates. In the ideal model the lowering does not depend on these inputs; they enter through d. Among the assumptions sized here, the perfectly sharp screening charge matters most. Giving it up weakens the image energy at x_m by 12 % and moves the barrier maximum inward by d, which is 14 % of x_m at this field. This share grows with field, since x_m falls as 1/√F₀. At 1 MV/cm, with the same permittivities, the ideal formulas give x_m = 0.55 nm and a lowering of 111 meV. This puts the barrier maximum only about twice d from the interface, and the inward shift would bring it closer still. Such distances are comparable to the spacing of atoms, where a sharp plane and bulk permittivities are no longer justified. The junction would also leave the regime assumed here. At the same band bending, ten times the field needs a hundred times the donors, and E₀₀ rises tenfold to about 28 meV. That is above the thermal energy, so tunnelling becomes a main path for the current. The numerical output lists the values for the contact at 0.1 MV/cm.

Computed results

```
Metal Drude plasma energy (rough): 6 eV
Metal background permittivity (rough): 10
Silicon permittivity (rough): 11.7
Interface field: 0.1 MV/cm
Donor density: 5e+16 cm^-3
Temperature: 300 K
Coulomb constant e^2/(4 pi eps0): 1.44 eV nm
Image energy 1 nm from a bare metal in vacuum: -0.36 eV
Interface plasmon energy: 1.288 eV
Barrier maximum x_m: 1.754 nm
Barrier lowering: 35.08 meV
Plasmon part of image energy at x_m: -18.92 meV
Background part at x_m: 1.374 meV
Total image energy at x_m: -17.54 meV
Plasmon part / total, this contact: 1.078
Plasmon part / total, if eps_b were 1: 1.843
Mean number of virtual plasmons at x_m: 0.01469
Wavevector below which half the energy arises: 0.1976 nm^-1
Discrete sum / formula, square of side 400 z: 0.98066
Discrete sum / formula, extrapolated: 0.99969
Two-mode test: coupling g/w_i: 0.6
Two-mode test: ground level / w_i: -0.72
Two-mode test: mean coupling energy / w_i: -1.44
Two-mode test: mean plasmon energy / w_i: 0.72
Damping used in the spectral test: 0.1 eV
Damped static sum / undamped: 1
Silicon oscillator energy (rough): 4.8 eV
Lower mode with dispersive silicon: 1.265 eV
Upper mode with dispersive silicon: 6.865 eV
Lower-mode strength / constant-eps value: 0.9291
Metal electron density (free-electron): 2.611e+22 cm^-3
Metal Fermi energy (free-electron): 3.209 eV
Metal screening length: 0.2128 nm
Image-plane shift into the metal: 0.249 nm
Image energy at x_m with penetration: -15.36 meV
Barrier maximum with penetration: 1.506 nm
Barrier lowering with penetration: 32.59 meV
Lightest silicon mass (rough): 0.19 m_e
Plasmon part lost to in-plane recoil: 2.24 %
Thermal path in time 1/w_i: 0.0791 nm
Share of integral from retarded modes: 7.53 %
Depletion width: 129.3 nm
Field change from interface to x_m: 1.36 %
Band bending: 0.647 eV
Silicon gap (rough): 1.12 eV
Tunnelling energy E00: 2.78 meV
Thermal energy kT: 25.9 meV
Donors / conduction-band states: 0.00178
```
